# Clamped and relaxed elastic moduli of a chain with alternating springs: verification in Python

```python
# RESULT UNDER TEST: in a chain with alternating springs k1, k2 and equal bond
# lengths a, clamped modulus / relaxed modulus = arithmetic mean / harmonic mean
# of the springs.  Clamped: all atoms follow the uniform strain.  Relaxed: atoms
# move to equilibrium at fixed total strain.
# Units: springs N/m, lengths nm, forces nN, so nN/nm^2 = GPa.
# The line modulus (nN) is (1/length) d2(energy)/d(strain)2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar


def ring_moduli(springs, lengths, cells=4, second=0.0, shift_spring=0.0):
    """Explicit ring with all atoms free; returns clamped and relaxed line
    moduli and the extra stretch of the first bond per unit strain."""
    k = np.tile(np.asarray(springs, float), cells)
    b = np.tile(np.asarray(lengths, float), cells)
    n = len(k)
    one = np.eye(n)
    nxt = np.roll(one, 1, axis=1)          # (nxt w)_i = w_(i+1)
    blocks = [np.sqrt(k)[:, None] * (nxt - one)]
    affine = [np.sqrt(k) * b]
    if second:
        blocks.append(np.sqrt(second) * (nxt @ nxt - one))
        affine.append(np.sqrt(second) * (b + nxt @ b))
    if shift_spring:                       # resists sublattice shift only
        blocks.append(np.sqrt(shift_spring) * (nxt - one)[::2])
        affine.append(np.zeros(n // 2))
    B, g = np.vstack(blocks), np.concatenate(affine)
    w = np.linalg.lstsq(B, -g, rcond=None)[0]
    return g @ g / b.sum(), np.sum((g + B @ w)**2) / b.sum(), w[1] - w[0]


def close(x, y, tol=1e-9):
    return abs(x - y) <= tol * max(abs(x), abs(y))


# ---------- main result on several chains ----------
for k1, k2, a in [(30., 10., .3), (7., 7., .2), (2., 55., .41)]:
    cl, rel, u = ring_moduli([k1, k2], [a, a])
    arith, harm = (k1 + k2) / 2, 2 * k1 * k2 / (k1 + k2)
    delta = (k1 - k2) / (k1 + k2)
    assert close(cl, a * arith) and close(rel, a * harm)
    assert close(cl / rel, arith / harm) and close(cl / rel, 1/(1 - delta**2))
    assert abs(u + delta * a) < 1e-10
    assert abs(cl - rel - a * (k1 - k2)**2 / (2 * (k1 + k2))) < 1e-9

# longer period, equal lengths: still arithmetic over harmonic mean
many = np.array([3., 11., 6., 20., 8.])
cl, rel, _ = ring_moduli(many, np.full(5, .25))
assert close(cl / rel, many.mean() * np.mean(1 / many))


def ratio_unequal(k1, k2, b1, b2):
    return 1 + (k1 * b1 - k2 * b2)**2 / (k1 * k2 * (b1 + b2)**2)


for k1, k2, b1, b2 in [(30., 10., .285, .315), (30., 10., .1, .3),
                       (5., 9., .4, .2)]:
    cl, rel, _ = ring_moduli([k1, k2], [b1, b2])
    assert close(cl / rel, ratio_unequal(k1, k2, b1, b2))
cl, rel, _ = ring_moduli([30., 10.], [.1, .3])
assert close(cl, rel)                      # unequal springs, no relaxation

# ---------- worked example: rough regime of germanium telluride ----------
k1, k2, a = 30.0, 10.0, 0.30
area = a * a
m1, m2 = 72.63 * const.atomic_mass, 127.60 * const.atomic_mass
temperature, mismatch, delta_T = 300.0, 1e-5, 300.0
strain = mismatch * delta_T
arith, harm = (k1 + k2) / 2, 2 * k1 * k2 / (k1 + k2)
line_cl, line_rel, u_unit = ring_moduli([k1, k2], [a, a])
mod_cl, mod_rel = line_cl / area, line_rel / area
ratio = mod_cl / mod_rel
u = u_unit * strain
f1_cl, f2_cl = k1 * a * strain, k2 * a * strain
f1_rel, f2_rel = k1 * (a * strain + u), k2 * (a * strain - u)
assert close(f1_rel, f2_rel) and close(f1_rel, harm * a * strain)
meV = 1e-3 * const.e
energy_cl = .5 * line_cl * strain**2 * 2 * a * 1e-18 / meV
energy_rel = .5 * line_rel * strain**2 * 2 * a * 1e-18 / meV


# ---------- vibrations: diagonalize the dynamical matrix ----------
def frequencies(phase):
    off = -(k1 + k2 * np.exp(-1j * phase)) / np.sqrt(m1 * m2)
    D = np.array([[(k1 + k2) / m1, off], [np.conj(off), (k1 + k2) / m2]])
    return np.sqrt(np.abs(np.linalg.eigvalsh(D)))


phase = 1e-3
speed = frequencies(phase)[0] / (phase / (2 * a * 1e-9))
speed_rel = np.sqrt(line_rel * 1e-9 * 2 * a * 1e-9 / (m1 + m2))
speed_cl = np.sqrt(line_cl * 1e-9 * 2 * a * 1e-9 / (m1 + m2))
assert close(speed, speed_rel, 1e-5) and not close(speed, speed_cl, .05)
omega = frequencies(0.0)[1]
assert close(omega**2, (k1 + k2) * (1 / m1 + 1 / m2))

# ---------- neglected: bond lengths, second neighbours, side bonds ----------
b1, b2 = 0.285, 0.315
ratio_lengths = ratio_unequal(k1, k2, b1, b2)
k_second, k_side = 1.0, 1.0
cl2, rel2, _ = ring_moduli([k1, k2], [a, a], second=k_second)
assert close(cl2, line_cl + 4 * a * k_second)
assert close(rel2, line_rel + 4 * a * k_second)


def relaxed_with_shift_spring(K):
    return a / 2 * (k1 + k2 - (k1 - k2)**2 / (k1 + k2 + K))


cl3, rel3, _ = ring_moduli([k1, k2], [a, a], shift_spring=4 * k_side)
assert close(cl3, line_cl) and close(rel3, relaxed_with_shift_spring(4*k_side))

# ---------- neglected: field of the shifted charged sublattices ----------
charge, eps_inf = 5.0, 35.0                # rough effective charge, permittivity
volume = 2 * a * area * 1e-27
K_field = (charge * const.e)**2 / (const.epsilon_0 * eps_inf * volume)
# Check: minimise field plus electronic polarization energy at zero D field,
# with ionic polarization 1 and vacuum permittivity 1.
best = minimize_scalar(lambda p: .5 * (1 + p)**2 + p * p / (2*(eps_inf - 1)))
p_ion = charge * const.e / volume          # ionic polarization per metre of shift
assert close(K_field, 2 * best.fun * volume * p_ion**2 / const.epsilon_0, 1e-7)
cl4, rel4, _ = ring_moduli([k1, k2], [a, a], shift_spring=K_field)
assert close(rel4, relaxed_with_shift_spring(K_field))
holes_cm3, fermi_eV = 5e20, 0.3            # rough hole density and Fermi energy
holes, fermi = holes_cm3 * 1e6, fermi_eV * const.e
screen = np.sqrt(2 * const.epsilon_0 * eps_inf * fermi / (3*holes*const.e**2))
h = 1e-4                                   # parabolic band: density ~ energy^1.5
dn_dE = holes * ((1 + h)**1.5 - (1 - h)**1.5) / (2 * h * fermi)
assert close(screen, np.sqrt(const.epsilon_0*eps_inf/(const.e**2*dn_dE)), 1e-6)

# ---------- neglected: anharmonic bonds ----------
# Bond energy k x^2/2 (1 - alpha x + 7/12 alpha^2 x^2): Morse to fourth order.
alpha = 10.0                               # 1/nm, rough


def bond_energy(x, k):
    return .5 * k * x**2 * (1 - alpha * x + 7 / 12 * (alpha * x)**2)


def bond_force(x, k):
    return k * (x - 1.5 * alpha * x**2 + 7 / 6 * alpha**2 * x**3)


def bond_curvature(x, k):
    return k * (1 - 3 * alpha * x + 3.5 * (alpha * x)**2)


for x in (-.02, .01, .03):
    d = 1e-5
    slope = (bond_energy(x + d, k1) - bond_energy(x - d, k1)) / (2 * d)
    curve = (bond_force(x + d, k1) - bond_force(x - d, k1)) / (2 * d)
    assert close(slope, bond_force(x, k1), 1e-5)
    assert close(curve, bond_curvature(x, k1), 1e-5)
total = 2 * a * strain
x1 = brentq(lambda x: bond_force(x, k1) - bond_force(total - x, k2), 0, total)
tangent = 2 * a / (1 / bond_curvature(x1, k1)
                   + 1 / bond_curvature(total - x1, k2)) / area
stress_anh = bond_force(x1, k1) / area

# ---------- neglected: temperature (classical bonds at constant force) ----------
kT = const.k * temperature * 1e18          # N/m * nm^2


def bond_average(k, force=0.0):
    """Thermal mean and variance of the bond stretch."""
    def moment(p):
        return quad(lambda x: x**p * np.exp(-(bond_energy(x, k) - force*x)/kT),
                    -.25, .35, points=[0.0], epsabs=1e-13, epsrel=1e-11,
                    limit=200)[0]
    z, first, sec = moment(0), moment(1), moment(2)
    return first / z, sec / z - (first / z)**2


k_thermal = []
for k in (k1, k2):
    variance = bond_average(k)[1]
    df = 1e-3
    compliance = (bond_average(k, df)[0] - bond_average(k, -df)[0]) / (2 * df)
    assert close(compliance, variance / kT, 1e-3)   # finite force step
    k_thermal.append(1 / compliance)
mod_thermal = 2 * a / (1 / k_thermal[0] + 1 / k_thermal[1]) / area
rms_weak = np.sqrt(bond_average(k2)[1])
y = const.hbar * omega / (2 * const.k * temperature)
quantum = y / np.tanh(y) - 1               # excess mean square over classical


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (rough, regime of germanium telluride)")
show("strong spring k1", k1, "N/m")
show("weak spring k2", k2, "N/m")
show("bond length a", a, "nm")
show("cross-section per chain", area, "nm^2")
show("thermal mismatch", mismatch, "1/K")
show("temperature change", delta_T, "K")
show("strain", 100 * strain, "%")
print("RESULTS")
show("arithmetic mean spring", arith, "N/m")
show("harmonic mean spring", harm, "N/m")
show("clamped modulus", mod_cl, "GPa")
show("relaxed modulus", mod_rel, "GPa")
show("ratio clamped/relaxed", ratio)
show("asymmetry delta", (k1 - k2) / (k1 + k2))
show("internal shift u", 1000 * u, "pm")
show("uniform stretch a*strain", 1000 * a * strain, "pm")
show("clamped force, strong bond", 1000 * f1_cl, "pN")
show("clamped force, weak bond", 1000 * f2_cl, "pN")
show("relaxed force, both bonds", 1000 * f1_rel, "pN")
show("clamped stress", 1000 * mod_cl * strain, "MPa")
show("relaxed stress", 1000 * mod_rel * strain, "MPa")
show("clamped energy per cell", energy_cl, "meV")
show("relaxed energy per cell", energy_rel, "meV")
show("sound speed from vibrations", speed, "m/s")
show("speed if clamped modulus applied", speed_cl, "m/s")
show("optical frequency", omega / (2 * np.pi) / 1e12, "THz")
print("NEGLECTED EFFECTS (one at a time, rough inputs)")
print(f"unequal lengths {b1}, {b2} nm: ratio {ratio_lengths:.3f}")
print(f"second-neighbour spring {k_second} N/m: ratio {cl2/rel2:.3f}")
show("  relaxed modulus then", rel2 / area, "GPa")
print(f"side-bond spring {k_side} N/m: ratio {cl3/rel3:.3f}")
show("  relaxed modulus then", rel3 / area, "GPa")
print(f"effective charge {charge} e, permittivity {eps_inf}")
show("  unscreened field spring", K_field, "N/m")
show("  ratio with unscreened field", cl4 / rel4)
show("  relaxed modulus then", rel4 / area, "GPa")
print(f"  holes {holes_cm3:.1e} cm^-3, Fermi energy {fermi_eV} eV")
show("  screening length, fixed sublattices", screen * 1e9, "nm", ".2g")
show("anharmonic parameter alpha", alpha, "1/nm")
show("  relaxed stress at the strain", 1000 * stress_anh, "MPa")
show("  tangent modulus at the strain", tangent, "GPa")
show("temperature of use", temperature, "K")
show("  rms fluctuation of weak bond", 1000 * rms_weak, "pm", ".3g")
show("  thermal strong spring", k_thermal[0], "N/m", ".3g")
show("  thermal weak spring", k_thermal[1], "N/m", ".3g")
show("  relaxed modulus with heat, zero force", mod_thermal, "GPa", ".3g")
show("  quantum excess, optical mode", 100 * quantum, "%", ".2g")
print("all tests passed")
```

Output:

```
INPUTS (rough, regime of germanium telluride)
strong spring k1: 30 N/m
weak spring k2: 10 N/m
bond length a: 0.3 nm
cross-section per chain: 0.09 nm^2
thermal mismatch: 1e-05 1/K
temperature change: 300 K
strain: 0.3 %
RESULTS
arithmetic mean spring: 20 N/m
harmonic mean spring: 15 N/m
clamped modulus: 66.67 GPa
relaxed modulus: 50 GPa
ratio clamped/relaxed: 1.333
asymmetry delta: 0.5
internal shift u: -0.45 pm
uniform stretch a*strain: 0.9 pm
clamped force, strong bond: 27 pN
clamped force, weak bond: 9 pN
relaxed force, both bonds: 13.5 pN
clamped stress: 200 MPa
relaxed stress: 150 MPa
clamped energy per cell: 0.1011 meV
relaxed energy per cell: 0.07583 meV
sound speed from vibrations: 2850 m/s
speed if clamped modulus applied: 3291 m/s
optical frequency: 3.631 THz
NEGLECTED EFFECTS (one at a time, rough inputs)
unequal lengths 0.285, 0.315 nm: ratio 1.270
second-neighbour spring 1.0 N/m: ratio 1.263
  relaxed modulus then: 63.33 GPa
side-bond spring 1.0 N/m: ratio 1.294
  relaxed modulus then: 51.52 GPa
effective charge 5.0 e, permittivity 35.0
  unscreened field spring: 38.35 N/m
  ratio with unscreened field: 1.146
  relaxed modulus then: 58.16 GPa
  holes 5.0e+20 cm^-3, Fermi energy 0.3 eV
  screening length, fixed sublattices: 0.88 nm
anharmonic parameter alpha: 10 1/nm
  relaxed stress at the strain: 147.5 MPa
  tangent modulus at the strain: 48.33 GPa
temperature of use: 300 K
  rms fluctuation of weak bond: 21.8 pm
  thermal strong spring: 28 N/m
  thermal weak spring: 8.75 N/m
  relaxed modulus with heat, zero force: 44.4 GPa
  quantum excess, optical mode: 2.8 %
all tests passed
```
